# The Davidson Correction from Independent Pairs, and Where It Fails

Consider a few hydrogen molecules so far apart that they do not interact. In each one the two electrons correlate their motion by mixing some doubly excited configuration into the Hartree–Fock determinant. Nothing prevents two molecules from being found in their excited configurations at once, which makes a quadruple excitation of the whole system. Configuration interaction with single and double excitations (CISD) excludes it: when one molecule is doubly excited, all others must be in their reference states. CISD therefore misses part of the correlation energy.

The Davidson correction estimates the missing part from two numbers that the CISD calculation already supplies, its correlation energy \(E_{\rm CI}\) and the coefficient \(c_0\) of the reference determinant in the normalized CISD state:

\[
E_Q=(1-c_0^2)\,E_{\rm CI}. \tag{1}
\]

For non-interacting pairs the missing energy can be found exactly, so we can see which approximations lead to (1) and what each costs.

## One pair

Let pair \(i\) have two states, the reference and one double excitation. All energies are measured from the energy of the reference determinant, so they are correlation energies. The excited state lies at \(D_i>0\) and is coupled to the reference by the real matrix element \(K_i\neq0\). Single excitations are absent. The formulas hold in any energy unit, since the constants of the Coulomb Hamiltonian enter only through \(D_i\) and \(K_i\).

Write the ground state with coefficient 1 for the reference and \(t_i\) for the excited state. The two rows of the eigenvalue equation are

\[
K_i t_i=e_i,\qquad K_i+D_i t_i=e_i t_i. \tag{2}
\]

Inserting \(t_i=e_i/K_i\) in the second row and multiplying by \(K_i\) gives \(e_i^2-D_ie_i-K_i^2=0\). The lower root is the pair energy:

\[
e_i=\frac{D_i}{2}-\sqrt{\frac{D_i^2}{4}+K_i^2}<0. \tag{3}
\]

The second row of (2) can also be written as

\[
K_i+(D_i-e_i)\,t_i=0. \tag{4}
\]

## Many pairs: the exponential state

Let \(P_i^\dagger\) carry pair \(i\) from its reference to its excited state. These operators commute, and \((P_i^\dagger)^2=0\) because a pair can be excited only once. The exponential therefore becomes a product:

\[
\Psi=\exp\Big(\sum_i t_iP_i^\dagger\Big)\Phi=\prod_i(1+t_iP_i^\dagger)\,\Phi. \tag{5}
\]

Without interactions the Hamiltonian is a sum of one-pair terms. The product of the pair ground states is then its ground state, with energy

\[
E=\sum_i e_i=\sum_i K_it_i. \tag{6}
\]

By (5), the configuration with pairs \(i\) and \(j\) both excited has amplitude \(t_it_j\). To see its effect, project the Schrödinger equation on the configuration in which pair \(i\) alone is excited. It couples to the reference through \(K_i\), and to each doubly excited pair configuration \(ij\) through \(K_j\):

\[
K_i+D_it_i+\sum_{j\ne i}K_j\,t_it_j=E\,t_i. \tag{7}
\]

The sum equals \(t_i(E-e_i)\), by (6). It cancels the total energy on the right and leaves the pair's own energy \(e_i\), which is equation (4). The simultaneous excitations thus make each pair independent of how many others there are.

## What CISD does instead

CISD keeps the reference and the configurations with one excited pair. Let \(c_i\) be their amplitudes relative to the reference. The sum in (7) is now missing:

\[
K_i+(D_i-E_{\rm CI})\,c_i=0,\qquad E_{\rm CI}=\sum_iK_ic_i. \tag{8}
\]

Here \(E_{\rm CI}\) stands where (4) has \(e_i\), so the effective gap of every pair grows with the size of the system.

Two facts are needed later. First, a trial state with pair \(i\) alone allowed to be excited lies in the CISD space and gives \(e_i\), so the variational principle requires \(E_{\rm CI}\le e_i<0\). Second, normalization requires \(c_0^2(1+\sum_ic_i^2)=1\), or

\[
\sum_ic_i^2=\frac{1-c_0^2}{c_0^2}. \tag{9}
\]

Division by \(c_0\) is allowed. A state with \(c_0=0\) would contain excited configurations alone and have positive energy, so it could not be the ground state.

## An exact expression for the missing energy

Multiply (4) by \(c_i\) and the first equation of (8) by \(t_i\):

\[
K_ic_i+(D_i-e_i)\,t_ic_i=0,\qquad
K_it_i+(D_i-E_{\rm CI})\,t_ic_i=0. \tag{10}
\]

Subtracting the first from the second removes \(D_i\):

\[
K_it_i-K_ic_i+(e_i-E_{\rm CI})\,t_ic_i=0. \tag{11}
\]

Sum over \(i\). The first two terms give \(E-E_{\rm CI}\), by (6) and (8), so

\[
E-E_{\rm CI}=\sum_i(E_{\rm CI}-e_i)\,t_ic_i. \tag{12}
\]

No approximation has been made within the model. Both \(t_i\) and \(c_i\) have the sign opposite to \(K_i\), so their product is positive. The bracket is negative or zero, and so is the missing energy. The subtraction of \(e_i\) expresses the exclusion \(j\neq i\) in (7): a pair cannot be excited together with itself.

## Three approximations

**Neglect the exclusion.** Replace \(E_{\rm CI}-e_i\) by \(E_{\rm CI}\). Relative to the exact bracket, the change is \(e_i/(E_{\rm CI}-e_i)\). For \(N\) identical pairs with weak total excitation, \(E_{\rm CI}\approx Ne_i\), and this ratio is about \(1/(N-1)\). The estimate becomes too negative:

\[
E-E_{\rm CI}\approx E_{\rm CI}\sum_it_ic_i. \tag{13}
\]

**Use the CISD amplitudes.** Equations (4) and (8) give

\[
\frac{t_i}{c_i}=\frac{D_i-E_{\rm CI}}{D_i-e_i}\ge1. \tag{14}
\]

If \(|E_{\rm CI}|\ll D_i\), this ratio is close to one and \(t_i\) may be replaced by \(c_i\). With (9),

\[
E-E_{\rm CI}\approx E_{\rm CI}\sum_ic_i^2
=\frac{1-c_0^2}{c_0^2}\,E_{\rm CI}. \tag{15}
\]

This is the renormalized Davidson correction. The replacement reduces the magnitude of the estimate.

**Set the denominator to one.** If the excited configurations have small total weight, \(c_0^2\approx1\) in the denominator, and (15) becomes the Davidson correction (1). This again reduces the magnitude.

The first approximation needs many pairs. The other two need few enough pairs that the total excitation remains small. The errors have opposite signs and can cancel.

## Identical pairs

To make these conditions quantitative, let all \(N\) pairs have the same \(D\) and \(K\), and define

\[
x=\frac{K^2}{D^2},\qquad s=\sqrt{1+4Nx}. \tag{16}
\]

From (8), \(c_i=-K/(D-E_{\rm CI})\), and hence \(E_{\rm CI}=-NK^2/(D-E_{\rm CI})\). This is the quadratic equation \(E_{\rm CI}^2-DE_{\rm CI}-NK^2=0\), whose lower root is

\[
E_{\rm CI}=-\frac D2(s-1). \tag{17}
\]

It follows that \(D-E_{\rm CI}=D(s+1)/2\). Since \(NK^2=D^2(s^2-1)/4\),

\[
\sum_ic_i^2=\frac{NK^2}{(D-E_{\rm CI})^2}
=\frac{s^2-1}{(s+1)^2}=\frac{s-1}{s+1}. \tag{18}
\]

Adding one and inverting gives

\[
c_0^2=\frac{s+1}{2s},\qquad 1-c_0^2=\frac{s-1}{2s}. \tag{19}
\]

The corrected energy is therefore

\[
E_{\rm CI}+E_Q=-\frac D2(s-1)\left[1+\frac{s-1}{2s}\right]
=-\frac{D(s-1)(3s-1)}{4s}. \tag{20}
\]

For weak total excitation put \(y=Nx\ll1\). The binomial series gives \(s=1+2y-2y^2+4y^3-\dots\) and \(1/s=1-2y+6y^2-\dots\), so

\[
E_{\rm CI}=D(-y+y^2-2y^3+\dots),\qquad
1-c_0^2=y-3y^2+\dots \tag{21}
\]

Their product is

\[
E_Q=D(-y^2+4y^3+\dots)=-N^2Dx^2+\dots \tag{22}
\]

The exact energy is \(N\) times the one-pair energy, which is (21) with \(y=x\):

\[
E=ND(-x+x^2-2x^3+\dots). \tag{23}
\]

Subtracting \(E_{\rm CI}\) gives the energy that a correction should supply:

\[
E-E_{\rm CI}=-N(N-1)Dx^2+\dots \tag{24}
\]

At this order, Davidson's expression has \(N^2\) where the correct factor is \(N(N-1)\). Adding (21) and (22) and subtracting (23) gives the error of the corrected energy:

\[
E_{\rm CI}+E_Q-E=D\left[-Nx^2+(2N^3+2N)x^3+\dots\right]. \tag{25}
\]

Relative to \(N^2Dx^2\), the first term is of size \(1/N\) and the term in \(N^3\) is of size \(2Nx\). Both are small when

\[
1\ll N\ll \frac1x=\frac{D^2}{K^2}. \tag{26}
\]

This is the regime in which the derivation justifies the correction.

## Two electrons

With one pair, CISD contains every configuration of the model. Then \(E_{\rm CI}=e_1\), the bracket in (12) vanishes, and nothing is missing. Yet (1) gives

\[
E_Q=(1-c_0^2)\,e_1<0. \tag{27}
\]

The fault enters with the first approximation, which drops \(e_1\) beside an \(E_{\rm CI}\) equal to it. The pair is then credited with simultaneous excitations with itself. The renormalized form has the same fault.

This conclusion does not depend on the two-state model. Two electrons can be excited at most twice, so CISD spans their full configuration space in any given orbital basis and agrees with full configuration interaction (FCI). The Davidson correction is nevertheless nonzero whenever \(c_0^2<1\) and \(E_{\rm CI}\ne0\).

## Many electrons

The failure at large \(N\) follows from two bounds, which hold for unequal pairs too. Eliminating \(c_i\) from (8) gives

\[
-E_{\rm CI}=\sum_i\frac{K_i^2}{D_i-E_{\rm CI}}. \tag{28}
\]

Because \(D_i>0\), each denominator exceeds \(-E_{\rm CI}>0\). Replacing it by this smaller number increases the sum, so

\[
-E_{\rm CI}<\frac{\sum_iK_i^2}{-E_{\rm CI}}
\quad\Rightarrow\quad |E_{\rm CI}|<\sqrt{\sum_iK_i^2}. \tag{29}
\]

Replacing one of the two denominators in \(\sum_ic_i^2\) in the same way, and then using (28), gives

\[
\sum_ic_i^2=\sum_i\frac{K_i^2}{(D_i-E_{\rm CI})^2}
<\frac{1}{-E_{\rm CI}}\sum_i\frac{K_i^2}{D_i-E_{\rm CI}}=1. \tag{30}
\]

By (9), \(c_0^2>1/2\). The Davidson correction is thus less than half of \(|E_{\rm CI}|\) in magnitude, and

\[
|E_{\rm CI}+E_Q|=(2-c_0^2)|E_{\rm CI}|
<\frac32\sqrt{\sum_iK_i^2}. \tag{31}
\]

For identical pairs the right side grows as \(\sqrt N\), whereas the exact energy is \(Ne\). Equation (20) gives the limiting behaviour. For large \(N\), \(s\to2\sqrt{Nx}\) and the corrected energy tends to \(-3Ds/4\), so

\[
E_{\rm CI}+E_Q\to-\frac32\sqrt N\,|K|,\qquad
\frac{E_{\rm CI}+E_Q}{E}\to\frac{3|K|}{2\sqrt N\,|e|}\to0. \tag{32}
\]

The failure arises because \(|E_{\rm CI}|\) grows at most as \(\sqrt N\), by (29), and (1) multiplies it by a bounded factor. In the exact state (5) each factor has squared norm \(1+t^2\), so the reference weight is \((1+t^2)^{-N}\), which tends to zero because many pairs are excited at once. In CISD it stays above one half. Even the exact weight would not rescue (1): since \(1-c_0^2<1\) whenever \(c_0\neq0\), the corrected energy would stay below \(2|E_{\rm CI}|\) in magnitude. The renormalized factor in (15) is also bounded, by one, so that correction fails in the same way.

## From too much to too little

The corrected energy is too low for one pair and too high for very many. To find the crossing, set (20) equal to \(E=-ND(s_1-1)/2\), where \(s_1=\sqrt{1+4x}\). From (16), \(N=(s^2-1)/(s_1^2-1)\), so

\[
\frac{D(s-1)(3s-1)}{4s}=\frac{D(s^2-1)}{2(s_1+1)}. \tag{33}
\]

Division by \(D(s-1)/2\), which is positive, leaves \((3s-1)/(2s)=(s+1)/(s_1+1)\). Cross-multiplying and collecting powers of \(s\),

\[
f(s)=2s^2-(3s_1+1)s+s_1+1=0. \tag{34}
\]

Since \(f(1)=2(1-s_1)<0\) and the parabola opens upward, there is exactly one root above 1. Since also \(f(s_1)=1-s_1^2<0\), this root exceeds \(s_1\), and the crossing lies at

\[
N^*=\frac{s^2-1}{s_1^2-1}>1. \tag{35}
\]

For weak coupling, balancing \(-Nx^2\) against \(2N^3x^3\) in (25) gives \(N^*\approx1/\sqrt{2x}=D/(\sqrt2|K|)\).

## Hydrogen molecules

In the minimal STO-3G basis H\(_2\) has one even and one odd molecular orbital. The reference and the double excitation are even under inversion, while a single excitation is odd and cannot mix with them. The molecule is therefore a two-state pair. For separated molecules, the parity and electron number of each are conserved, so CISD configurations with single excitations on two molecules, or with charge transfer, do not mix in either.

At a bond length of 0.74 Å the computed parameters, in hartree (\(E_{\rm h}\)), are \(D=1.579377\) and \(|K|=0.181210\). Hence \(x=0.013164\), and (3) gives

\[
e=0.789689-\sqrt{0.623608+0.032837}\approx-0.02052\,E_{\rm h}. \tag{36}
\]

The amplitude is \(|t|=|e/K|=0.1133\), so \(c_0^2=1/(1+t^2)=0.98733\). The false correction for a single molecule is

\[
E_Q=(1-0.98733)(-0.02052)\approx-0.00026\,E_{\rm h}, \tag{37}
\]

or \(-1.13\times10^{-21}\) J. In the larger cc-pVDZ basis, CISD and FCI both give \(-0.034674\,E_{\rm h}\), with \(c_0^2=0.983138\). Again nothing is missing within the basis, but \(E_Q=-0.000585\,E_{\rm h}\), or \(-2.55\times10^{-21}\) J.

For one, two and three STO-3G molecules placed 100 Å apart, the numerical check confirms that determinant CISD follows (17) and (19). It also confirms that FCI and coupled cluster with single and double excitations, which uses the exponential form, both give \(Ne\).

The pair model then gives, in hartree:

| \(N\) | \(E\) | \(E_{\rm CI}\) | \(E_Q\) | \((E_{\rm CI}+E_Q)/E\) |
|---:|---:|---:|---:|---:|
| 1 | −0.0205 | −0.0205 | −0.0003 | 101.3% |
| 3 | −0.0616 | −0.0601 | −0.0021 | 101.0% |
| 10 | −0.2052 | −0.1860 | −0.0177 | 99.3% |
| 100 | −2.0525 | −1.1870 | −0.3564 | 75.2% |
| 1000 | −20.5245 | −4.9948 | −2.1565 | 34.8% |

At \(N=10^6\) the recovered fraction is 1.3%, and the corrected energy is 0.994 of its limiting form in (32).

The successive approximations show how the errors combine. The columns give the missing energy (12), then the estimates (13), (15) and (1), in hartree:

| \(N\) | exact | \(e_i\) dropped | \(t_i\to c_i\) | \(E_Q\) |
|---:|---:|---:|---:|---:|
| 1 | 0 | −0.00026 | −0.00026 | −0.00026 |
| 10 | −0.01924 | −0.02163 | −0.01960 | −0.01773 |
| 100 | −0.86544 | −0.88067 | −0.50933 | −0.35640 |

For ten molecules, dropping \(e_i\) overestimates the missing energy by about 12%. The next two steps lower the estimate until it is about 8% too small. For a hundred molecules, dropping \(e_i\) costs less than 2%, but replacing the amplitudes removes much of the correction. This is the breakdown expected from (26), since \(1/x\) is only 76.

Equation (34), with \(s_1\approx1.026\), has the root \(s\approx1.182\), and (35) gives \(N^*\approx7.5\). The corrected energy is \(0.0002\,E_{\rm h}\) too low for seven molecules and \(0.0002\,E_{\rm h}\) too high for eight. The weak-coupling estimate is 6.2. The close agreement near the crossing comes from cancellation between the neglected exclusion and the two approximations that reduce the correction. It does not show that each approximation is accurate there.

## Output of the numerical check

Only the program's output is given here, without the listing.

```
H2 bond length = 0.74 angstrom; separation = 100 angstrom
STO-3G H2: gap D = 1.579377 Eh, coupling |K| = 0.181210 Eh
x = K^2/D^2 = 0.013164; 1/x = 75.96 (no unit)
exact pair energy e = -0.020525 Eh; |t| = 0.113263 (no unit)
Determinant calculations on separated H2 molecules, STO-3G, energies in Eh:
 N=1: FCI -0.020525, CCSD -0.020525, CISD -0.020525, c0^2 0.987334
 N=2: FCI -0.041049, CCSD -0.041049, CISD -0.040542, c0^2 0.975584
 N=3: FCI -0.061574, CCSD -0.061574, CISD -0.060088, c0^2 0.964645
Pair model with H2 parameters, energies in Eh, last column in % of exact:
       N        exact         CISD     c0^2          E_Q     CISD+E_Q       %
       1    -0.020525    -0.020525 0.987334    -0.000260    -0.020784  101.27
       2    -0.041049    -0.040542 0.975584    -0.000990    -0.041532  101.18
       3    -0.061574    -0.060088 0.964645    -0.002124    -0.062212  101.04
       5    -0.102623    -0.097889 0.944856    -0.005398    -0.103287  100.65
       7    -0.143672    -0.134145 0.927398    -0.009739    -0.143884  100.15
       8    -0.164196    -0.151750 0.919405    -0.012230    -0.163980   99.87
      10    -0.205245    -0.186006 0.904680    -0.017730    -0.203736   99.26
      20    -0.410491    -0.341838 0.848948    -0.051635    -0.393473   95.85
      50    -1.026226    -0.715459 0.762329    -0.170044    -0.885503   86.29
     100    -2.052453    -1.187008 0.699750    -0.356400    -1.543408   75.20
    1000   -20.524527    -4.994846 0.568259    -2.156482    -7.151327   34.84
   10000  -205.245271   -17.348556 0.521769    -8.296624   -25.645180   12.49
 1000000 -20524.527092  -180.422494 0.502179   -89.818123  -270.240617    1.32
N=1000000: (CISD+E_Q)/(-1.5 sqrt(N)|K|) = 0.99421 (no unit)
Missing energy E-E_CI and its successive approximations, in Eh:
 N=1: exact -0.000000, e_i dropped -0.000263, t->c -0.000263, E_Q -0.000260
 N=3: exact -0.001486, e_i dropped -0.002257, t->c -0.002202, E_Q -0.002124
 N=10: exact -0.019239, e_i dropped -0.021625, t->c -0.019598, E_Q -0.017730
 N=100: exact -0.865444, e_i dropped -0.880672, t->c -0.509325, E_Q -0.356400
N=7: error CISD+E_Q-exact = -0.000213 Eh
N=8: error CISD+E_Q-exact = 0.000216 Eh
crossing N* = 7.537; weak-coupling estimate D/(sqrt(2)|K|) = 6.163 (no unit)
cc-pVDZ H2: CISD = FCI = -0.034674 Eh, CCSD = -0.034674 Eh, c0^2 = 0.983138
false E_Q of one H2, STO-3G: -0.000260 Eh = -1.1334e-21 J
false E_Q of one H2, cc-pVDZ: -0.000585 Eh = -2.5491e-21 J
checks complete
```
